\paragraph{The result.}
Let $H=T+V$, and let the time step $\tau$ be an inverse energy. The symmetric Baker--Campbell--Hausdorff formula gives $e^{-\tau V/2}e^{-\tau T}e^{-\tau V/2}=e^{-\tau H_{\mathrm{eff}}}$ with
\begin{equation}\label{eq:heff}
H_{\mathrm{eff}}=H+\tau^2\left(\frac{[T,[T,V]]}{12}-\frac{[V,[V,T]]}{24}\right)+O(\tau^4).
\end{equation}
For the relative $s$-wave motion of two molecules of mass $m$, $T=-\lambda\,d^2/dr^2$ with $\lambda=\hbar^2/m$. Averages refer to the bound ground state $u(r)$, with $\int u^2\,dr=1$.

\paragraph{Where smoothness enters.}
In an eigenstate $\langle[H,[T,V]]\rangle=0$, so the two double commutators have equal averages. For smooth $V$, $[V,[V,T]]=-2\lambda V'^2$, and the eigenvalue shifts by
\begin{equation}\label{eq:smooth}
\delta E_2=-\frac{\tau^2}{24}\sum_{i=1}^{2}\frac{\hbar^2}{m}\langle|\nabla_iV|^2\rangle=-\frac{\lambda\tau^2}{12}\langle V'^2\rangle .
\end{equation}
This average must be finite. The core of the Lennard-Jones potential $V=4\epsilon[(\sigma/r)^{12}-(\sigma/r)^6]$ leaves it finite, because $\ln u\sim-\frac25\sqrt{\epsilon/\lambda}\,\sigma^6/r^5$ as $r\to0$. A cutoff at $r_c$, however, adds $W=-V(r)\,\theta(r-r_c)$, where $\theta$ is the unit step. Its jump $U=-V(r_c)$ puts a squared delta function into Eq.~\eqref{eq:smooth}.

\paragraph{What replaces the commutators.}
Work to second order in $W$, with $\tau\to0$. By the Feynman--Kac formula, $W$ weights the ground-state paths $r(t)$ of the smooth problem by $\exp(-\int W_t\,dt)$, where $W_t=W(r(t))$. The factorisation substitutes $\exp(-\tau\sum_nW_{n\tau})$. The energy change is minus the logarithm of the mean weight per unit imaginary time. The first cumulant contributes $\langle W\rangle$ in both cases. The second contributes, respectively,
\begin{equation}\label{eq:cumulant}
-\int_0^\infty C(t)\,dt
\qquad\text{and}\qquad
-\tau\Big[\tfrac12C(0)+\sum_{n\ge1}C(n\tau)\Big],
\end{equation}
with $C(t)=\langle W_tW_0\rangle-\langle W\rangle^2$. By Eq.~\eqref{eq:heff}, factorising the smooth problem alters these averages at $O(\tau^2)$. The remaining error is that of the trapezoidal rule.

\paragraph{The jump makes a cusp.}
Stationarity gives $C(0)-C(t)=\frac12\langle(W_t-W_0)^2\rangle$. At short times the displacement $z$ is Gaussian with variance $2\lambda t$. A path ends across $r_c$ if it starts within an interval of length $|z|$, hence with probability $u(r_c)^2\langle|z|\rangle=2u(r_c)^2\sqrt{\lambda t/\pi}$. Such a path changes $W$ by $\pm U$ at leading order, so
\begin{equation}
C(t)=C(0)-U^2u(r_c)^2\sqrt{\lambda t/\pi}+O(t).
\end{equation}

\paragraph{The first correction.}
The function $C$ is smooth for $t>0$ and decays exponentially, so the generalised Euler--Maclaurin formula applies: a short-time term $at^s$ with $s>0$ contributes $a\,\zeta(-s)\,\tau^{1+s}$ to the trapezoidal sum minus the integral, $\zeta$ being Riemann's function. With the signs of Eq.~\eqref{eq:cumulant}, the time-step error of the cut potential is $\delta E_{3/2}+O(\tau^2)$, where
\begin{equation}
\delta E_{3/2}=\zeta(-\tfrac12)\,U^2u(r_c)^2\sqrt{\frac{\lambda}{\pi}}\;\tau^{3/2},
\qquad \zeta(-\tfrac12)=-0.208.
\end{equation}
A smooth $W$ would give $C(0)-C(t)\simeq\lambda t\langle W'^2\rangle$, and $\zeta(-1)=-1/12$ then recovers the coefficient in Eq.~\eqref{eq:smooth}.

\paragraph{Size for a para-H$_2$ pair.}
Take $m=2$ amu, $r_c=2.5\,\sigma$ and the assumed model parameters $\epsilon/k_B=35$ K and $\sigma=3$ \AA. Then $U/k_B=0.571$ K. Solving the uncut radial equation on a grid of spacing $0.05\,\sigma$ gives the energy $E/k_B=-3.35$ K, with $\langle V'^2\rangle=85.1\,\epsilon^2/\sigma^2$ and $u(r_c)^2=0.175/\sigma$. At $1/(k_B\tau)=2000$ K,
\begin{equation}
\delta E_2/k_B=-0.00585\ \mathrm{K},\qquad
\delta E_{3/2}/k_B=-1.23 \times 10^{-7}\ \mathrm{K},
\end{equation}
where $\delta E_2$ belongs to the uncut potential. The ratio $\delta E_{3/2}/\delta E_2=2.1 \times 10^{-5}$ scales as $\tau^{-1/2}$ and reaches one when $\tau$ is reduced by a factor $2.3 \times 10^{9}$. In this model the cutoff lowers the limiting exponent from $2$ to $3/2$, yet at the chosen step the new term is less than a thousandth of $\delta E_2$.